# Why Rounding a Conducting Nanosheet Corner Limits Field Crowding, and How Weakly: a numerical check

```python
# Result under test: a conducting 90-degree convex corner rounded to radius R,
# facing a gate across a dielectric of thickness t at voltage V, has peak field
#   E_peak = c * k * (V/t) * (t/R)**(1/3)      for R << t,
# where the sharp corner has potential k*V*(r/t)**(2/3)*sin(2*theta/3).
# c is a pure number from the conformal map of a circular fillet; k depends on
# the gate shape. Reduced units t = V = 1 are used until the worked example.
import numpy as np
from scipy import constants as const
from scipy.special import gamma, hyp2f1, ai_zeros, airy
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.interpolate import RectBivariateSpline
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

pi = np.pi

# ---------- closed-form prefactor for the circular fillet ----------
G_value = gamma(7/4)*np.sqrt(pi)/(gamma(5/8)*gamma(13/8))
G_slope = 2*np.sqrt(pi)*gamma(7/4)/(gamma(1/8)*gamma(9/8))
alpha = 36*np.sqrt(2)/5*(gamma(3/4)/gamma(1/4))**2
c_fillet = (2/3)**(2/3)*G_value**2/alpha**(1/3)
cutoff_ratio = (2/(3*c_fillet))**3


def map_factor(x):
    """g(x) on the arc, |x| <= 1; the map derivative is alpha*R/g**2."""
    even = hyp2f1(-5/8, 1/8, 1/2, x*x)
    odd = x*hyp2f1(-1/8, 5/8, 3/2, x*x)
    return np.exp(-1j*pi/8)*(G_value*even + 1j*G_slope*odd)


# The integrated boundary must be a quarter circle of radius exactly 1.
gl_x, gl_w = np.polynomial.legendre.leggauss(60)
slope_mid = alpha/map_factor(0.0)**2
centre = -1j*slope_mid/abs(slope_mid)
arc_error = 0.0
for end in (-0.95, -0.6, -0.2, 0.3, 0.7, 0.95):
    nodes = end*(gl_x + 1)/2
    position = np.sum(gl_w*alpha/map_factor(nodes)**2)*end/2
    arc_error = max(arc_error, abs(abs(position - centre) - 1))
assert arc_error < 1e-7
turn = abs(np.angle(map_factor(1.0)**2/map_factor(-1.0)**2))
assert abs(turn - pi/2) < 1e-7
# The arc solution must join the solution on the flat face.
g_joint = hyp2f1(1/8, 5/8, 7/4, 1.0)
assert abs(map_factor(1.0) - g_joint) < 1e-7
# The field, proportional to |g|^2, must fall from apex to joint and beyond.
arc_field = abs(map_factor(np.linspace(0, 1, 200)))**2
assert np.all(np.diff(arc_field) < 0)
flat_x = np.linspace(1.001, 20, 300)
flat_field = (flat_x**-0.25*hyp2f1(1/8, 5/8, 7/4, flat_x**-2))**2
assert np.all(np.diff(flat_field) < 0)
joint_ratio = g_joint**2/G_value**2


# ---------- sharp-corner amplitude k for two gate shapes ----------
def sharp_amplitude(gate, n_wedge=24, n_strip=16, cut=0.5):
    """Least-squares match of wedge functions to strip modes at x = cut."""
    nu = 2/3*(2*np.arange(1, n_wedge + 1) - 1)
    q = pi*np.arange(1, n_strip + 1)
    flat = np.linspace(0, cut, 80) + 1j
    if gate == "square":
        rest = -np.linspace(0, 1, 160) + 1j
    else:
        rest = np.exp(1j*np.linspace(pi/2, 3*pi/4, 160))
    wall = np.concatenate([flat, rest])
    y = (np.arange(120) + 0.5)/120
    line = cut + 1j*y
    scale = max(abs(wall).max(), abs(line).max())**nu
    wall_rows = np.imag(wall[:, None]**nu)/scale
    line_rows = np.imag(line[:, None]**nu)/scale
    slope_rows = np.imag(nu*line[:, None]**(nu - 1))/scale
    modes = np.sin(np.outer(y, q))
    matrix = np.block([[wall_rows, np.zeros((len(wall), n_strip))],
                       [line_rows, -modes],
                       [slope_rows/5, modes*q/5]])
    rhs = np.concatenate([np.ones(len(wall)), y, np.zeros(len(y))])
    return np.linalg.lstsq(matrix, rhs, rcond=None)[0][0]/scale[0]


k_square_formula = (9/(2*pi))**(1/3)
k_square = sharp_amplitude("square")
assert abs(k_square/k_square_formula - 1) < 1e-4
k_conformal = sharp_amplitude("conformal")
k_check = sharp_amplitude("conformal", 18, 12, 0.4)
assert abs(k_conformal/k_check - 1) < 2e-3


# ---------- full solution for any R/t, gate at constant distance ----------
class RoundedCorner:
    """Arc sector of half-angle H joined to two flat oxide strips."""

    def __init__(self, R, H=pi/4, n_sector=120):
        n_strip = int(max(200, 4/R))
        L = np.log1p(1/R)
        panels = int(L*(1 + R)*n_strip/5) + 20
        g, w = np.polynomial.legendre.leggauss(16)
        u = ((np.arange(panels)[:, None] + (g + 1)/2)*L/panels).ravel()
        y = R*np.expm1(u)
        dy = np.tile(w/2*L/panels, panels)*(R + y)
        k = pi*np.arange(1, n_sector + 1)/L
        q = pi*np.arange(1, n_strip + 1)
        strip = np.sin(np.outer(y, q))
        overlap = (np.sin(np.outer(k, u))*dy) @ strip
        mismatch = ((u/L - y)*dy) @ strip
        matrix = np.diag(k*np.tanh(k*H)*L/2) + 2*(overlap*q) @ overlap.T
        self.a = np.linalg.solve(matrix, -2*(overlap*q) @ mismatch)
        self.b1 = 2*(mismatch + self.a @ overlap)[0]
        self.R, self.H, self.L, self.k = R, H, L, k

    def angular(self, theta):
        k, H = self.k, self.H
        top = np.exp(k*(theta - H)) + np.exp(-k*(theta + H))
        return top/(1 + np.exp(-2*k*H))

    def surface_field(self, theta=0.0):
        return (1/self.L + np.sum(self.a*self.k*self.angular(theta)))/self.R

    def potential(self, distance):
        u = np.log1p(np.asarray(distance)/self.R)
        waves = np.sin(np.multiply.outer(u, self.k))
        return u/self.L + waves @ (self.a*self.angular(0.0))


def coaxial(R):
    return 1/(R*np.log1p(1/R))


# Independent test of the prefactor; the leading correction is of order R/t.
peak_a = RoundedCorner(0.01).surface_field()
peak_b = RoundedCorner(0.005).surface_field()
ratio_a = peak_a*0.01**(1/3)/(c_fillet*k_conformal)
ratio_b = peak_b*0.005**(1/3)/(c_fillet*k_conformal)
ratio_limit = 2*ratio_b - ratio_a
assert abs(ratio_limit - 1) < 3e-3
slope_small = np.log(peak_a/peak_b)/np.log(2)
assert abs(slope_small + 1/3) < 0.01
assert abs(RoundedCorner(20.0).surface_field()/coaxial(20.0) - 1) < 1e-6


# ---------- sharp dielectric corner: exponent of the potential ----------
eps_ox, eps_si = 3.9, 11.7
kappa = eps_si/eps_ox
exponent = 4/pi*np.arctan(np.sqrt((3 + kappa)/(1 + 3*kappa)))
n_ang = 800
step = 2*pi/n_ang
eps_ang = np.where(np.arange(n_ang) < n_ang//4, eps_si, eps_ox)
link = 2*eps_ang*np.roll(eps_ang, -1)/(eps_ang + np.roll(eps_ang, -1))
stiff = np.diag(link + np.roll(link, 1))
index = np.arange(n_ang)
stiff[index, (index + 1) % n_ang] -= link
stiff[(index + 1) % n_ang, index] -= link
eigen = eigh(stiff/step**2, np.diag(eps_ang), eigvals_only=True,
             subset_by_index=[0, 2])
assert abs(np.sqrt(eigen[1]) - exponent) < 2e-3

# ---------- worked example: rough values for a thick-oxide nanosheet ----------
t_nm, sheet_nm, volts = 3.0, 6.0, 1.2
radii_nm = [0.3, 0.5, 1.0, 1.5]
R_main = 1.0
face_MV = volts/t_nm*10              # 1 V/nm = 10 MV/cm
corners = {r: RoundedCorner(r/t_nm) for r in radii_nm}
main = corners[R_main]
coarse = RoundedCorner(R_main/t_nm, n_sector=60)
assert abs(coarse.surface_field()/main.surface_field() - 1) < 1e-4
for angle in np.linspace(0.1, 0.7, 7):
    assert main.surface_field(angle) < main.surface_field()
pill = RoundedCorner(sheet_nm/2/t_nm, H=pi/2)
breakdown_MV = 10.0                  # rough value for thin SiO2

# Neighbouring corner: face disturbance left after the flat side length.
side_nm = sheet_nm - 2*R_main
neighbour = abs(pi*main.b1)*np.exp(-pi*side_nm/t_nm)

# Charge depth: ground state in a triangular well at half the surface field.
airy_zero = -ai_zeros(1)[0][0]
norm = quad(lambda s: airy(s - airy_zero)[0]**2, 0, 15)[0]
mean = quad(lambda s: s*airy(s - airy_zero)[0]**2, 0, 15)[0]/norm
assert abs(mean - 2*airy_zero/3) < 1e-7
silicon_MV = face_MV*eps_ox/eps_si
face_density = const.epsilon_0*eps_ox*face_MV*1e8/const.e*1e-4


def charge_depth_nm(mass):
    force = const.e*silicon_MV*1e8/2
    length = (const.hbar**2/(2*mass*const.m_e*force))**(1/3)
    return 2/3*airy_zero*length*1e9


mass_heavy, mass_light = 0.92, 0.32   # rough confinement masses
depth_nm = charge_depth_nm(mass_heavy)
depth_light_nm = charge_depth_nm(mass_light)


# Linear screening in the sheet, solved on a grid (lengths in nm, V = 1).
def screened_grid(radius, screening, h=0.05, depth=9.0):
    axis = h*np.arange(-round(depth/h), round(t_nm/h) + 1)
    X, Y = np.meshgrid(axis, axis, indexing="ij")

    def gap(x, y):
        return np.hypot(np.maximum(x + radius, 0),
                        np.maximum(y + radius, 0)) - radius

    def eps(x, y):
        return np.where(gap(x, y) < 0, eps_si, eps_ox)

    xm, ym = X[:-1] + h/2, Y[:-1]
    weight = (eps(xm, ym - h/4) + eps(xm, ym + h/4))/2
    inside = sum((gap(X + sx*h/4, Y + sy*h/4) < 0).astype(float)
                 for sx in (-1, 1) for sy in (-1, 1))/4
    n = len(axis)
    ids = np.arange(n*n).reshape(n, n)
    p = np.concatenate([ids[:-1].ravel(), ids.T[:-1].ravel()])
    s = np.concatenate([ids[1:].ravel(), ids.T[1:].ravel()])
    w = np.concatenate([weight.ravel(), weight.ravel()])
    react = (eps_si*inside*h*h/screening**2).ravel()
    rows = np.concatenate([p, s, p, s, ids.ravel()])
    cols = np.concatenate([p, s, s, p, ids.ravel()])
    vals = np.concatenate([w, w, -w, -w, react])
    matrix = coo_matrix((vals, (rows, cols)), shape=(n*n, n*n)).tocsr()
    gate = (gap(X, Y) >= t_nm - 1e-9).ravel()
    phi = gate.astype(float)
    free = np.flatnonzero(~gate)
    load = -(matrix @ phi)[free]
    phi[free] = spsolve(matrix[free][:, free].tocsc(), load)
    phi = phi.reshape(n, n)
    face = (phi[0, round((depth + 2)/h)] - phi[0, round((depth + 1)/h)])
    apex = -radius*(1 - 1/np.sqrt(2))
    spline = RectBivariateSpline(axis, axis, phi)
    far, near = apex + 0.6/np.sqrt(2), apex + 0.4/np.sqrt(2)
    local = (spline(far, far)[0, 0] - spline(near, near)[0, 0])/0.2
    return face, local/face


sharp_nm, ideal_nm = 1e-6, 1e-3
_, ideal_sharp = screened_grid(sharp_nm, ideal_nm)
_, ideal_round = screened_grid(R_main, ideal_nm)
face_grid, real_sharp = screened_grid(sharp_nm, depth_nm)
_, real_round = screened_grid(R_main, depth_nm)
face_formula = 1/(t_nm + depth_nm*eps_ox/eps_si)
assert abs(face_grid/face_formula - 1) < 5e-3
mode_local = (main.potential(0.6/t_nm) - main.potential(0.4/t_nm))*t_nm/0.2
# The grid draws the arc as a staircase, hence a few per cent.
assert abs(ideal_round/mode_local - 1) < 0.04
assert real_sharp < ideal_sharp

# Direct tunnelling: WKB exponent along the face normal and the apex normal.
barrier_eV, mass_ox = 3.1, 0.42       # rough values for Si/SiO2
path = (gl_x + 1)/2


def wkb_exponent(potential):
    energy = (barrier_eV - volts*potential)*const.e
    wave = np.sqrt(2*mass_ox*const.m_e*energy)/const.hbar
    return 2*np.sum(gl_w/2*wave)*t_nm*1e-9


wkb_face = wkb_exponent(path)
wkb_apex = wkb_exponent(main.potential(path))

# ---------- output ----------
print(f"G (map value at apex)                    {G_value:.5f}")
print(f"alpha = A/R                              {alpha:.5f}")
print(f"c (circular fillet)                      {c_fillet:.5f}")
print(f"cutoff length r_c/R                      {cutoff_ratio:.4f}")
print(f"field at arc end / apex field            {joint_ratio:.4f}")
print(f"largest error of mapped arc radius       {arc_error:.1e}")
print(f"k square gate: formula, numerical        "
      f"{k_square_formula:.5f} {k_square:.5f}")
print(f"k gate at constant distance              {k_conformal:.4f}")
print(f"c*k gate at constant distance            {c_fillet*k_conformal:.4f}")
print(f"full/asymptotic peak at R/t=0.01, 0.005  {ratio_a:.4f} {ratio_b:.4f}")
print(f"same ratio extrapolated to R=0           {ratio_limit:.4f}")
print(f"d ln E/d ln R between these radii        {slope_small:.4f}")
print(f"R/t=0.01: full, coaxial E/(V/t)          "
      f"{peak_a:.3f} {coaxial(0.01):.3f}")
print(f"Si/SiO2 sharp corner: potential exponent {exponent:.4f}")
print(f"Si/SiO2 sharp corner: field exponent     {exponent-1:.4f}")
print(f"oxide, sheet thickness                   {t_nm:.1f} {sheet_nm:.1f} nm")
print(f"oxide voltage drop                       {volts:.2f} V")
print(f"relative permittivity SiO2, Si           {eps_ox:.1f} {eps_si:.1f}")
print(f"flat-face oxide field                    {face_MV:.2f} MV/cm")
print(f"flat-face sheet charge                   {face_density:.2e} cm^-2")
print("R (nm) | E/(V/t): full, asymptotic, coaxial | peak (MV/cm)")
for r in radii_nm:
    full = corners[r].surface_field()
    asym = c_fillet*k_conformal*(t_nm/r)**(1/3)
    print(f"{r:.1f} | {full:.3f} {asym:.3f} {coaxial(r/t_nm):.3f}"
          f" | {full*face_MV:.2f}")
print(f"semicircular edge, radius                {sheet_nm/2:.1f} nm")
print(f"semicircular edge E/(V/t)                {pill.surface_field():.3f}")
print(f"semicircular edge peak                   "
      f"{pill.surface_field()*face_MV:.2f} MV/cm")
print(f"rough SiO2 breakdown field               {breakdown_MV:.0f} MV/cm")
print(f"peak/breakdown at R=1 nm                 "
      f"{main.surface_field()*face_MV/breakdown_MV:.2f}")
print(f"neighbour-corner field change, R=1 nm    {100*neighbour:.2f} %")
print(f"silicon surface field                    {silicon_MV:.2f} MV/cm")
print(f"confinement masses (rough)               "
      f"{mass_heavy:.2f} {mass_light:.2f} m_e")
print(f"charge depth for these masses            "
      f"{depth_nm:.2f} {depth_light_nm:.2f} nm")
print("field 0.5 nm outside apex / own flat-face field:")
print(f"  ideal conductor: sharp, R=1 nm         "
      f"{ideal_sharp:.3f} {ideal_round:.3f}")
print(f"  mode matching, ideal, R=1 nm           {mode_local:.3f}")
print(f"  screened sheet: sharp, R=1 nm          "
      f"{real_sharp:.3f} {real_round:.3f}")
print(f"tunnel barrier, oxide mass (rough)       "
      f"{barrier_eV:.1f} eV {mass_ox:.2f} m_e")
print(f"WKB exponent: face, apex at R=1 nm       "
      f"{wkb_face:.2f} {wkb_apex:.2f}")
print(f"tunnel probability apex/face             "
      f"{np.exp(wkb_face-wkb_apex):.2f}")
print("all tests passed")
```

Output:

```
G (map value at apex)                    1.26656
alpha = A/R                              1.16320
c (circular fillet)                      1.16406
cutoff length r_c/R                      0.1878
field at arc end / apex field            0.7386
largest error of mapped arc radius       3.3e-16
k square gate: formula, numerical        1.12725 1.12725
k gate at constant distance              1.1507
c*k gate at constant distance            1.3395
full/asymptotic peak at R/t=0.01, 0.005  1.0006 1.0003
same ratio extrapolated to R=0           1.0000
d ln E/d ln R between these radii        -0.3329
R/t=0.01: full, coaxial E/(V/t)          6.222 21.668
Si/SiO2 sharp corner: potential exponent 0.8391
Si/SiO2 sharp corner: field exponent     -0.1609
oxide, sheet thickness                   3.0 6.0 nm
oxide voltage drop                       1.20 V
relative permittivity SiO2, Si           3.9 11.7
flat-face oxide field                    4.00 MV/cm
flat-face sheet charge                   8.62e+12 cm^-2
R (nm) | E/(V/t): full, asymptotic, coaxial | peak (MV/cm)
0.3 | 2.902 2.886 4.170 | 11.61
0.5 | 2.456 2.434 3.083 | 9.82
1.0 | 1.967 1.932 2.164 | 7.87
1.5 | 1.737 1.688 1.820 | 6.95
semicircular edge, radius                3.0 nm
semicircular edge E/(V/t)                1.442
semicircular edge peak                   5.77 MV/cm
rough SiO2 breakdown field               10 MV/cm
peak/breakdown at R=1 nm                 0.79
neighbour-corner field change, R=1 nm    0.39 %
silicon surface field                    1.33 MV/cm
confinement masses (rough)               0.92 0.32 m_e
charge depth for these masses            1.33 1.89 nm
field 0.5 nm outside apex / own flat-face field:
  ideal conductor: sharp, R=1 nm         1.351 1.364
  mode matching, ideal, R=1 nm           1.363
  screened sheet: sharp, R=1 nm          1.040 1.137
tunnel barrier, oxide mass (rough)       3.1 eV 0.42 m_e
WKB exponent: face, apex at R=1 nm       31.42 30.71
tunnel probability apex/face             2.04
all tests passed
```
